# Completion time for diffusion-controlled conversion of an expanding sphere: a program that tests the result

```python
"""
Result under test: diffusion-controlled conversion of a sphere is complete at
    tau = a^2/(2 k) * [1 - (z^(2/3) - 1)/(z - 1)].
a  : initial radius            z  : product volume / reactant volume
r1 : radius of reactant core   r2 : outer radius of product
x  : converted fraction        k  : (reactant volume per atom) * integral(D dC)
                                    / (mobile species needed per reactant atom)
kp : planar scale constant, (scale thickness)^2 = kp * time
Storage number: epsilon = k/D for constant D.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad, solve_bvp, solve_ivp


def outer_radius(r1, z, a=1.0):
    return (z * a**3 + (1.0 - z) * r1**3) ** (1.0 / 3.0)


def bracket(z):
    if abs(z - 1.0) < 1e-12:
        return 1.0 / 3.0
    return 1.0 - (z ** (2.0 / 3.0) - 1.0) / (z - 1.0)


def closed_time(x, z, a=1.0, k=1.0):
    r1 = a * (1.0 - x) ** (1.0 / 3.0)
    if abs(z - 1.0) < 1e-12:
        return ((a**2 - r1**2) / 2 - (a**3 - r1**3) / (3 * a)) / k
    r2 = outer_radius(r1, z, a)
    return ((a**2 - r1**2) / 2 - (r2**2 - a**2) / (2 * (z - 1))) / k


def integrated_time(x, z, a=1.0, k=1.0):
    """Quadrature of 1/(core speed), from the current through the shell."""
    def slowness(r):
        r2 = outer_radius(r, z, a)
        return r * (r2 - r) / (k * r2)
    return quad(slowness, a * (1.0 - x) ** (1.0 / 3.0), a,
                epsabs=1e-13, epsrel=1e-11)[0]


# Time law and completion time against quadrature
worst_time = 0.0
for z in (0.6, 1.0, 1.7, 3.0):
    for x in (0.2, 0.5, 0.9, 1.0):
        reference = integrated_time(x, z)
        worst_time = max(worst_time, abs(closed_time(x, z) / reference - 1))
    assert abs(bracket(z) / (2 * integrated_time(1.0, z)) - 1) < 1e-8
assert worst_time < 1e-8

# Conversion form, using times obtained by quadrature
for z in (0.6, 1.7, 3.0):
    for x in (0.3, 0.8):
        left = (1 + (z - 1) * x) ** (2 / 3) + (z - 1) * (1 - x) ** (2 / 3)
        assert abs(left - z + 2 * (z - 1) * integrated_time(x, z)) < 1e-9

# Regular form of the bracket and its limits
q = sp.symbols("q", positive=True)
symbolic_bracket = 1 - (q**2 - 1) / (q**3 - 1)
regular_form = q**2 / (1 + q + q**2)
assert sp.simplify(symbolic_bracket - regular_form) == 0
assert sp.limit(symbolic_bracket, q, 1) == sp.Rational(1, 3)
assert sp.limit(symbolic_bracket, q, 0) == 0
assert sp.limit(symbolic_bracket, q, sp.oo) == 1
sampled = [integrated_time(1.0, z) for z in (0.2, 0.6, 1.0, 1.7, 3.0, 8.0)]
assert np.all(np.diff(sampled) > 0)

# Steady current with concentration-dependent diffusivity D = 1 + 2c
inner, outer = 0.5, 1.15
mesh = np.linspace(inner, outer, 60)
guess = np.vstack([(mesh - inner) / (outer - inner), np.ones_like(mesh)])
shell = solve_bvp(
    lambda r, y: np.vstack([y[1] / (r**2 * (1 + 2 * y[0])), 0 * r]),
    lambda left, right: np.array([left[0], right[0] - 1]),
    mesh, guess, tol=1e-8)
assert shell.success
diffusivity_integral = quad(lambda c: 1 + 2 * c, 0, 1)[0]
current_formula = diffusivity_integral * inner * outer / (outer - inner)
current_error = abs(shell.y[1, 0] / current_formula - 1)
assert current_error < 1e-6

# Planar limit: thickness^2 = 2 z k t, approached as the layer gets thin
for z in (0.6, 1.7, 3.0):
    planar_errors = []
    for x in (4e-3, 1e-3):
        r1 = (1 - x) ** (1 / 3)
        thickness = outer_radius(r1, z) - r1
        planar_errors.append(
            abs(thickness**2 / (2 * z * integrated_time(x, z)) - 1))
    assert planar_errors[1] < 2e-3
    assert planar_errors[1] < 0.4 * planar_errors[0] + 1e-6


def moving_boundary_delay(epsilon, z, cells=80, start=0.98, stop=0.1):
    """Full diffusion of an inward-moving species, with storage and product
    motion. Unknown w = r*c; c = 1 outside and 0 at the core. Unit a and k.
    Returns the fractional delay relative to the quasi-steady time law."""
    xi = np.linspace(0, 1, cells + 1)

    def rates(_, state):
        r1 = state[-1]
        r2 = outer_radius(r1, z)
        w = np.concatenate(([0.0], state[:-1], [r2]))
        h = (r2 - r1) / cells
        r = r1 + xi * (r2 - r1)
        core_rate = -(4 * w[1] - w[2]) / (2 * h * r1)
        outer_rate = (1 - z) * r1**2 * core_rate / r2**2
        ri, wi = r[1:-1], w[1:-1]
        grid_speed = core_rate * (1 - xi[1:-1]) + outer_rate * xi[1:-1]
        product_speed = (1 - z) * r1**2 * core_rate / ri**2
        gradient = (w[2:] - w[:-2]) / (2 * h * ri) - wi / ri**2
        curvature = (w[2:] - 2 * wi + w[:-2]) / h**2
        w_rate = (curvature / epsilon + grid_speed * wi / ri
                  - ri * (product_speed - grid_speed) * gradient)
        return np.append(w_rate, core_rate)

    def reached(_, state):
        return state[-1] - stop
    reached.terminal = True
    initial = np.append(outer_radius(start, z) * xi[1:-1], start)
    run = solve_ivp(rates, (0, 2), initial, method="BDF", events=reached,
                    rtol=1e-7, atol=1e-10)
    assert run.success and len(run.t_events[0]) == 1
    expected = closed_time(1 - stop**3, z) - closed_time(1 - start**3, z)
    return run.t_events[0][0] / expected - 1


# Rough typical inputs for nickel oxidizing to NiO
z_ni = 1.7
a_um = 10.0
kp = 0.005                     # um^2/s
temperature = 1273.0           # K
activation_ev = 2.0            # eV, of kp
vacancy_fraction = 1e-4        # per cation site
heat_ev = 2.5                  # eV per Ni atom
atom_volume = 0.011e-27        # m^3 per Ni atom
gas_conductivity = 0.08        # W/(m K)

eps_large, eps_small = 0.01, 0.005
delay_large = moving_boundary_delay(eps_large, z_ni)
delay_small = moving_boundary_delay(eps_small, z_ni)
delay_at_zero = 2 * delay_small - delay_large
assert delay_small > 0
assert 1.8 < delay_large / delay_small < 2.2
assert abs(delay_at_zero) < 3e-4

k_ni = kp / (2 * z_ni)
tau = a_um**2 / (2 * k_ni) * bracket(z_ni)
assert abs(tau / integrated_time(1.0, z_ni, a_um, k_ni) - 1) < 1e-8

# Linear reaction at the core surface in series with diffusion
interface_speed = 100 * a_um / tau


def slowness_with_interface(r):
    r2 = outer_radius(r, z_ni, a_um)
    supply = k_ni * r * r2 / (r2 - r) if r2 > r else np.inf
    demand = interface_speed * r**2
    core_concentration = 1 / (1 + demand / supply)
    return 1 / (interface_speed * core_concentration)


tau_interface = quad(slowness_with_interface, 0, a_um, epsrel=1e-10)[0]
assert abs((tau_interface - tau) / (a_um / interface_speed) - 1) < 1e-5

# Rigid hollow shell: inner wall stays at a, and metal feeds all of it
tau_hollow = a_um**2 / (3 * k_ni) * (
    1 - 1.5 / z_ni * ((1 + z_ni) ** (2 / 3) - 1))
hollow_integral = quad(lambda x: 1 - (1 + z_ni * x) ** (-1 / 3), 0, 1)[0]
assert abs(tau_hollow / (a_um**2 / (3 * k_ni) * hollow_integral) - 1) < 1e-9

# Sizes of other neglected effects
storage_number = vacancy_fraction / z_ni
storage_delay = storage_number * delay_small / eps_small
kb_ev = constants.k / constants.e
hotter_ratio = np.exp(activation_ev / kb_ev
                      * (1 / (temperature + 10) - 1 / temperature))
x_early = 0.01
r1_early = a_um * (1 - x_early) ** (1 / 3)
r2_early = outer_radius(r1_early, z_ni, a_um)
conversion_rate = (3 * k_ni * r1_early * r2_early
                   / (a_um**3 * (r2_early - r1_early)))
atoms = 4 * np.pi / 3 * (a_um * 1e-6) ** 3 / atom_volume
power = atoms * heat_ev * constants.e * conversion_rate
self_heating = power / (4 * np.pi * r2_early * 1e-6 * gas_conductivity)
thin_film = 0.1                # um
thin_time = thin_film**2 / kp

print("TESTS")
print(f"largest relative error of time law: {worst_time:.1e}")
print(f"relative error of steady current: {current_error:.1e}")
print(f"delay at epsilon = {eps_large}: {100*delay_large:.3f} %")
print(f"delay at epsilon = {eps_small}: {100*delay_small:.3f} %")
print(f"delay extrapolated to epsilon = 0: {100*delay_at_zero:.4f} %")
print("BRACKET AND k*tau/a^2 (dimensionless)")
for z in (0.6, 1.0, 1.7, 3.0):
    print(f"z = {z:.1f}: bracket {bracket(z):.4f}, "
          f"k*tau/a^2 {bracket(z)/2:.4f}")
print("NICKEL PARTICLE, rough inputs")
print(f"volume ratio z: {z_ni}")
print(f"initial radius: {a_um} um")
print(f"temperature: {temperature:.0f} K")
print(f"planar constant kp: {kp} um^2/s")
print(f"k = kp/(2z): {k_ni:.4e} um^2/s")
print(f"completion time: {tau:.0f} s = {tau/3600:.2f} h")
print(f"final radius: {a_um*z_ni**(1/3):.2f} um")
print("x, time (s), core radius (um), outer radius (um)")
for x in (0.1, 0.25, 0.5, 0.75, 0.9, 0.99, 1.0):
    r1 = a_um * (1 - x) ** (1 / 3)
    print(f"{x:.2f}  {closed_time(x, z_ni, a_um, k_ni):7.0f}  "
          f"{r1:6.2f}  {outer_radius(r1, z_ni, a_um):6.2f}")
print(f"time with z = 1, same k: {a_um**2/(6*k_ni):.0f} s")
print(f"time with z = 1, same kp: {a_um**2/(3*kp):.0f} s")
print("NEGLECTED EFFECTS")
print(f"hollow-shell time: {tau_hollow:.0f} s")
print(f"compact time / hollow time: {tau/tau_hollow:.2f}")
print(f"hollow-shell outer radius: {a_um*(1+z_ni)**(1/3):.2f} um")
print(f"vacancy fraction, rough: {vacancy_fraction:.0e} per site")
print(f"storage number epsilon: {storage_number:.1e}")
print(f"storage delay, order only: {100*storage_delay:.1e} %")
print(f"activation energy of kp, rough: {activation_ev} eV")
print(f"time change if 10 K hotter: {100*(hotter_ratio-1):.1f} %")
print(f"reaction heat, rough: {heat_ev} eV per Ni atom")
print(f"Ni atomic volume, rough: {atom_volume*1e27:.3f} nm^3")
print(f"gas conductivity, rough: {gas_conductivity} W/(m K)")
print(f"self-heating at x = {x_early}: {self_heating:.1e} K")
print(f"time to reach {thin_film} um scale: {thin_time:.1f} s")
print(f"that time / completion time: {100*thin_time/tau:.3f} %")
print(f"interface speed for 1 % delay: {interface_speed:.4f} um/s")
print(f"delay at that speed: {tau_interface-tau:.1f} s")
print("done: every assertion held")
```

Output:

```
TESTS
largest relative error of time law: 7.1e-14
relative error of steady current: 6.7e-12
delay at epsilon = 0.01: 1.230 %
delay at epsilon = 0.005: 0.619 %
delay extrapolated to epsilon = 0: 0.0075 %
BRACKET AND k*tau/a^2 (dimensionless)
z = 0.6: bracket 0.2784, k*tau/a^2 0.1392
z = 1.0: bracket 0.3333, k*tau/a^2 0.1667
z = 1.7: bracket 0.3937, k*tau/a^2 0.1969
z = 3.0: bracket 0.4600, k*tau/a^2 0.2300
NICKEL PARTICLE, rough inputs
volume ratio z: 1.7
initial radius: 10.0 um
temperature: 1273 K
planar constant kp: 0.005 um^2/s
k = kp/(2z): 1.4706e-03 um^2/s
completion time: 13386 s = 3.72 h
final radius: 11.93 um
x, time (s), core radius (um), outer radius (um)
0.10       65    9.65   10.23
0.25      421    9.09   10.55
0.50     1823    7.94   11.05
0.75     4727    6.30   11.51
0.90     7974    4.64   11.77
0.99    11998    2.15   11.92
1.00    13386    0.00   11.93
time with z = 1, same k: 11333 s
time with z = 1, same kp: 6667 s
NEGLECTED EFFECTS
hollow-shell time: 3887 s
compact time / hollow time: 3.44
hollow-shell outer radius: 13.92 um
vacancy fraction, rough: 1e-04 per site
storage number epsilon: 5.9e-05
storage delay, order only: 7.3e-03 %
activation energy of kp, rough: 2.0 eV
time change if 10 K hotter: -13.2 %
reaction heat, rough: 2.5 eV per Ni atom
Ni atomic volume, rough: 0.011 nm^3
gas conductivity, rough: 0.08 W/(m K)
self-heating at x = 0.01: 1.2e-01 K
time to reach 0.1 um scale: 2.0 s
that time / completion time: 0.015 %
interface speed for 1 % delay: 0.0747 um/s
delay at that speed: 133.9 s
done: every assertion held
```
